# Film deposition with a positive standard reaction Gibbs energy

## The argument under review

The submission considers growing a film of a solid M from a gaseous precursor MX₄ and hydrogen,

$$
\mathrm{MX_4(g)+2\,H_2(g)\;\rightarrow\;M(s)+4\,HX(g)} .
$$

At the growth temperature $T=1200$ K the standard reaction Gibbs energy is $\Delta G^\circ=+50$ kJ/mol. The argument then has three lines. A process at fixed temperature and pressure runs forward only if it lowers the Gibbs energy. The reaction has a positive Gibbs energy. Therefore no film can be deposited, and the precursor should be rejected.

The first line is sound. The second replaces the Gibbs energy change in the reactor by the change in a particular reference mixture, and the conclusion rests on that replacement. The comments below work out what the criterion says for the gas that is really present, and what the number $+50$ kJ/mol does tell us.

The species are a model with round parameters, not a named material. I take the gases as ideal, the film as pure bulk M, and the reaction above as the only one. Energies are per mole of reaction as written, which is per mole of deposited M. The standard pressure $p^\circ$ is 1 bar unless another is stated.

## First comment: which mixture does the standard value describe?

The chemical potential $\mu_i$ is the Gibbs energy gained per mole of species $i$ added at fixed temperature, pressure and other amounts. If the reaction advances by $d\xi$ moles, the amounts change by

$$
dn_{\mathrm{MX_4}}=-d\xi,\quad dn_{\mathrm{H_2}}=-2\,d\xi,\quad dn_{\mathrm{HX}}=+4\,d\xi,\quad dn_{\mathrm M}=+d\xi .
$$

At fixed temperature and pressure $dG=\sum_i\mu_i\,dn_i$, so the change per mole of reaction is

$$
\Delta G\equiv\frac{dG}{d\xi}=\mu_{\mathrm M}+4\mu_{\mathrm{HX}}-\mu_{\mathrm{MX_4}}-2\mu_{\mathrm{H_2}} .
$$

This is a slope at a given composition, not the difference between a vessel of reactants and a vessel of products. Net deposition lowers $G$ when $\Delta G<0$; net etching, the reverse reaction, lowers it when $\Delta G>0$.

The standard value is the same combination with each gas at partial pressure $p^\circ$:

$$
\Delta G^\circ=\mu^\circ_{\mathrm M}+4\mu^\circ_{\mathrm{HX}}-\mu^\circ_{\mathrm{MX_4}}-2\mu^\circ_{\mathrm{H_2}} .
$$

It therefore describes a surface exposed to 1 bar of MX₄, 1 bar of H₂ and 1 bar of HX together. That gas would indeed etch the film. The submission does not propose to use it.

## Second comment: the missing pressure term

For a pure gas at fixed temperature, $d\mu=V_m\,dp$, where $V_m$ is the molar volume. An ideal gas has $V_m=RT/p$. Integrating from $p^\circ$ to $p$ gives

$$
\mu(p)=\mu^\circ+\int_{p^\circ}^{p}\frac{RT}{p'}\,dp'=\mu^\circ+RT\ln\frac{p}{p^\circ} .
$$

In an ideal mixture the molecules do not interact, so each species has the chemical potential it would have alone at its partial pressure $p_i$. For the solid I set $\mu_{\mathrm M}=\mu^\circ_{\mathrm M}$, neglecting the small effect of pressure on a condensed phase. Substitution into $\Delta G$ gives

$$
\Delta G=\Delta G^\circ+RT\left[4\ln\frac{p_{\mathrm{HX}}}{p^\circ}-\ln\frac{p_{\mathrm{MX_4}}}{p^\circ}-2\ln\frac{p_{\mathrm{H_2}}}{p^\circ}\right].
$$

The coefficients become powers inside one logarithm:

$$
\Delta G=\Delta G^\circ+RT\ln Q,\qquad
Q=\frac{(p_{\mathrm{HX}}/p^\circ)^4}{(p_{\mathrm{MX_4}}/p^\circ)\,(p_{\mathrm{H_2}}/p^\circ)^2} .
$$

At equilibrium $\Delta G=0$. The value of $Q$ there is the equilibrium constant $K$, so $0=\Delta G^\circ+RT\ln K$, or $K=e^{-\Delta G^\circ/RT}$. Replacing $\Delta G^\circ$ by $-RT\ln K$ gives

$$
\Delta G=RT\ln\frac{Q}{K} .
$$

Deposition is allowed for $Q<K$. A positive $\Delta G^\circ$ says that $K<1$, and nothing in that prevents $Q$ from being smaller still.

The logarithm can also be obtained by counting molecules. For $N_i$ ideal-gas molecules in a volume $V$, the Helmholtz energy divided by $k_BT$ is $\sum_i(\ln N_i!-N_i\ln V)$ plus terms linear in the $N_i$. Let $\nu_i$ be $-1$, $-2$ and $+4$ for MX₄, H₂ and HX. One reaction event changes $\ln N_i!$ by nearly $\nu_i\ln N_i$ when $N_i$ is large, so

$$
\frac{\Delta F}{k_BT}\simeq\sum_i\nu_i\ln\frac{N_i}{V}+\text{constant} .
$$

Since $N_i/V=p_i/k_BT$, this is $\ln Q$ plus a constant. At fixed volume $dF=\sum_i\mu_i\,dn_i$, the same combination of chemical potentials as before, if the volume of the solid is neglected. When three reactant molecules are replaced by four product molecules, the number of gas arrangements changes by a factor that depends on the composition. The term $RT\ln Q$ expresses how that factor differs from its value in the standard mixture.

## Third comment: the sign for two actual gases

At 1200 K, $RT=9.977$ kJ/mol, and

$$
K=e^{-50/9.977}=6.66\times10^{-3} .
$$

Consider first a surface gas poor in HX, with 0.01 bar MX₄, 0.98 bar H₂ and 0.01 bar HX. Then

$$
Q=\frac{(0.01)^4}{0.01\times(0.98)^2}=1.04\times10^{-6},\qquad \ln Q=-13.775 ,
$$

$$
\Delta G=50-137.44=-87.44\ \text{kJ/mol},
$$

or $-0.906$ eV per deposited atom. Deposition is strongly favoured although $\Delta G^\circ$ is positive. The cause is the fourth power: one hundredth of a bar of HX contributes $(10^{-2})^4$ to the numerator, which far outweighs the opposing factor $10^{-2}$ that the dilute MX₄ puts in the denominator.

Now keep the total pressure at 1 bar and the MX₄ at 0.01 bar, but replace hydrogen by HX until there are 0.79 bar H₂ and 0.20 bar HX:

$$
Q=\frac{(0.20)^4}{0.01\times(0.79)^2}=0.256,\qquad
\Delta G=50-13.58=+36.42\ \text{kJ/mol}.
$$

This gas etches. Here $Q$ is less than one, so the pressure term does favour deposition, but it is too small to overcome $\Delta G^\circ$. The comparison that matters is of $Q$ with $K$, not of $Q$ with one.

Counting molecules, with its one constant fixed in the standard mixture, reproduces both values of $\Delta G$ to within 0.001 kJ/mol.

The ratio $K/Q=e^{-\Delta G/RT}$ has a direct meaning for growth. The gas offers M at the chemical potential $\mu_{\mathrm{MX_4}}+2\mu_{\mathrm{H_2}}-4\mu_{\mathrm{HX}}$, which exceeds that of the solid by $-\Delta G$. So $K/Q$ is the supersaturation of the gas with respect to the film. It is about 6400 in the first gas and 0.026 in the second.

## Fourth comment: where deposition turns into etching

A useful replacement for the submission's verdict is a limit on HX. Setting $Q=K$ at given reactant pressures gives

$$
\left(\frac{p^*_{\mathrm{HX}}}{p^\circ}\right)^4
=K\,\frac{p_{\mathrm{MX_4}}}{p^\circ}\left(\frac{p_{\mathrm{H_2}}}{p^\circ}\right)^2 ,
$$

and the positive fourth root is

$$
p^*_{\mathrm{HX}}=p^\circ\left[K\,\frac{p_{\mathrm{MX_4}}}{p^\circ}\left(\frac{p_{\mathrm{H_2}}}{p^\circ}\right)^2\right]^{1/4}.
$$

For 0.01 bar MX₄ and 0.98 bar H₂,

$$
p^*_{\mathrm{HX}}=\left[6.662\times10^{-3}\times0.01\times(0.98)^2\right]^{1/4}\text{bar}=0.0894\ \text{bar}.
$$

The reactant pressures are held here, so the total pressure at the threshold is slightly above 1 bar. The counting calculation gives a negative energy change when HX is 1% below this threshold and a positive one when it is 1% above.

With the reactant pressures fixed, $Q/K=(p_{\mathrm{HX}}/p^*_{\mathrm{HX}})^4$, hence

$$
\Delta G=4RT\ln\frac{p_{\mathrm{HX}}}{p^*_{\mathrm{HX}}} .
$$

The pressure to insert is the one at the growing surface. The reaction itself produces HX there, and if transport removes it slowly, the surface can be closer to the threshold than the inlet gas suggests.

## Fifth comment: the sign depends on a convention

The submission treats the sign of $\Delta G^\circ$ as a property of the chemistry. For this reaction it also depends on the choice of standard pressure. If $p^\circ$ is replaced by $p'$, each gas has

$$
\mu_i^\circ(p')=\mu_i^\circ(p^\circ)+RT\ln\frac{p'}{p^\circ} .
$$

The gas coefficients add up to $4-1-2=+1$, so

$$
\Delta G^\circ(p')=\Delta G^\circ(p^\circ)+RT\ln\frac{p'}{p^\circ} .
$$

Take $p'=1$ Pa, which is $10^{-5}$ bar. The shift is $9.977\times\ln10^{-5}=-114.87$ kJ/mol, and the standard value becomes $50-114.87=-64.87$ kJ/mol. By the submission's rule, the same reaction at the same temperature would now be allowed.

The actual driving force does not move. With pressures measured in units of $p'$, the quotient is $Q'=Q\,(p^\circ/p')$, because four powers stand in the numerator and three in the denominator. Therefore

$$
\Delta G^\circ(p')+RT\ln Q'
=\Delta G^\circ(p^\circ)+RT\ln\frac{p'}{p^\circ}+RT\ln Q+RT\ln\frac{p^\circ}{p'} ,
$$

and the two shifts cancel. The HX-poor gas keeps $-87.44$ kJ/mol and the HX-rich gas keeps $+36.42$ kJ/mol. The second case also disproves the converse rule: with the 1 Pa standard, $\Delta G^\circ$ is negative and the gas still etches.

In a reaction with equal numbers of gas molecules on both sides, the standard value would not depend on $p^\circ$. Its sign would still not settle the direction, since $Q$ would still depend on composition.

## Sixth comment: what the standard value does control

It would be an overcorrection to call $\Delta G^\circ$ irrelevant. Through $K$ it limits how much precursor can be converted before the gas reaches equilibrium with the film.

Let a batch of gas contain $a$ moles of MX₄, $b\ge2a$ moles of H₂ and no HX, at fixed total pressure $P$. After a fraction $x$ of the MX₄ has reacted, the amounts are

$$
n_{\mathrm{MX_4}}=a(1-x),\qquad n_{\mathrm{H_2}}=b-2ax,\qquad n_{\mathrm{HX}}=4ax ,
$$

with total $n=a+b+ax$. Each partial pressure is $p_i=n_iP/n$. Four factors $P/n$ in the numerator of $Q$ and three in the denominator leave one:

$$
Q(x)=\frac{(4ax)^4}{a(1-x)(b-2ax)^2}\;\frac{P}{p^\circ\,(a+b+ax)} .
$$

As $x\to0$, $Q\to0$ and $\ln Q\to-\infty$. As $x\to1$, $Q\to\infty$. In between $Q$ rises steadily, because

$$
\frac{d\ln Q}{dx}=\frac4x+\frac1{1-x}+\frac{4a}{b-2ax}-\frac{a}{a+b+ax}>0 ;
$$

the one negative term is smaller than 1 in magnitude, while $4/x$ is at least 4. So $Q=K$ has one solution between 0 and 1 for any finite $\Delta G^\circ$. In this model a gas free of HX can always deposit something. The infinite initial slope does not release infinite energy: it is logarithmic, and the Gibbs energy it contributes behaves as $x\ln x$, which vanishes as $x\to0$.

The solution is also the minimum of the total Gibbs energy. Differentiating $G=\sum_i n_i\mu_i$ gives $\sum_i\mu_i\,dn_i+\sum_i n_i\,d\mu_i$. With mole fractions $y_i=n_i/n$ of the gases, the second sum at fixed $T$ and $P$ is

$$
\sum_i n_i\,RT\,\frac{dy_i}{y_i}=nRT\sum_i dy_i=0 ,
$$

since the fractions add up to one. The slope of $G$ is thus $\Delta G$, and it vanishes at $Q=K$. For 1% MX₄ in H₂ at 1 bar and half conversion, a numerical derivative of $G$ and the formula $\Delta G^\circ+RT\ln Q$ both give $-52.91$ kJ/mol. The reaction has further to go. Direct minimization of $G$ confirms the following equilibrium conversions:

- 1% MX₄ in H₂, 1 bar: 96.5%.
- MX₄ and H₂ in the ratio 1:2, 1 bar: 12.2%.
- The same 1:2 feed at 0.01 bar: 32.2%.
- 1% MX₄ in H₂, 1 bar, but $\Delta G^\circ=+200$ kJ/mol: 5.2%.

The first three share $\Delta G^\circ=+50$ kJ/mol. Their spread follows from $Q(x)$. For a dilute feed, $a\ll1$ and $b\simeq1$ mole, and

$$
Q\simeq\frac{256\,a^3x^4}{1-x}\,\frac{P}{p^\circ} .
$$

The factor $a^3$ keeps $Q$ small until little MX₄ remains. For the 1:2 feed, $b=2a$ and

$$
Q=\frac{256\,a^4x^4}{4a^3(1-x)^3}\,\frac{P}{p^\circ a(3+x)}
=\frac{64\,x^4}{(1-x)^3(3+x)}\,\frac{P}{p^\circ} ,
$$

which reaches $K$ early at 1 bar. Lowering $P$ lowers $Q$ at each $x$, so the reaction must go further before $Q=K$. This is the expected response of a reaction that produces one net mole of gas.

A high conversion is not the same as a large deposit. Per mole of feed gas, the dilute mixture can yield $0.01\times0.965=0.0097$ mol of M, and the 1:2 mixture at 1 bar $\tfrac13\times0.122=0.041$ mol. Dilution uses the precursor more completely but supplies less of it.

The last case shows how slowly a rising $\Delta G^\circ$ closes the process. Now $K=e^{-200/9.977}\simeq2.0\times10^{-9}$. At small $x$ the dilute formula gives

$$
x\simeq\left(\frac{K\,p^\circ}{256\,a^3P}\right)^{1/4}
=\left(\frac{2.0\times10^{-9}}{2.56\times10^{-4}}\right)^{1/4}\simeq0.053 ,
$$

close to the full result. Because four HX molecules are formed, $x$ varies as $K^{1/4}=e^{-\Delta G^\circ/4RT}$. In this regime the conversion falls tenfold for each increase of $\Delta G^\circ$ by $4RT\ln10\simeq92$ kJ/mol. A sufficiently large positive value does make the process useless, but through a negligible yield rather than a prohibition.

## Seventh comment: what a negative driving force does not promise

The condition $\Delta G<0$ is necessary for net deposition by this reaction, not sufficient for a film to appear at a useful rate. A slow surface step can hold the rate near zero. On a foreign substrate that the film does not wet completely, small nuclei carry an extra surface energy that the bulk value $\mu^\circ_{\mathrm M}$ omits. A competing reaction may consume the precursor, form another solid, or carry M away as a gas, for example by $\mathrm{M+MX_4\rightarrow2\,MX_2}$. If this last reaction is favourable enough, the film can shrink even though $Q<K$ for the deposition reaction.

If the deposit is not pure bulk M, because it is strained or alloyed, its chemical potential becomes $\mu^\circ_{\mathrm M}+RT\ln a_{\mathrm M}$, where $a_{\mathrm M}$ is its activity, and $RT\ln a_{\mathrm M}$ must be added to $\Delta G$. At pressures where the gases are not ideal, fugacities replace the partial pressures in $Q$.

## Recommendation

The rejection of the precursor should be withdrawn, since it was derived for a gas containing 1 bar of HX. A revised version should state the partial pressures expected at the surface, including the HX made by growth itself, and compare $Q$ with $K$ at the growth temperature. It should also report the equilibrium conversion for the intended feed, including any other gaseous compounds of M that form in appreciable amounts at that temperature. The value $+50$ kJ/mol enters both results through $K$. If the process then fails in practice with $Q$ well below $K$, the cause should be sought in kinetics, nucleation or side reactions. The numerical output below lists the main values used in these comments.

## Computed results

```
Temperature: 1200 K
RT: 9.977 kJ/mol
Standard reaction Gibbs energy (1 bar): +50.0 kJ/mol
Equilibrium constant K (1 bar): 6.662e-03
HX-poor gas: p(MX4), p(H2), p(HX) = 0.01, 0.98, 0.01 bar
HX-poor gas: Q = 1.041e-06, ln Q = -13.775
HX-poor gas: RT ln Q = -137.44 kJ/mol
HX-poor gas: reaction Gibbs energy = -87.44 kJ/mol
HX-poor gas: same by particle counting = -87.44 kJ/mol
HX-poor gas: K/Q = 6.398e+03
HX-rich gas: p(MX4), p(H2), p(HX) = 0.01, 0.79, 0.20 bar
HX-rich gas: Q = 2.564e-01, ln Q = -1.361
HX-rich gas: RT ln Q = -13.58 kJ/mol
HX-rich gas: reaction Gibbs energy = +36.42 kJ/mol
HX-rich gas: same by particle counting = +36.42 kJ/mol
HX-rich gas: K/Q = 2.599e-02
HX-poor gas: reaction Gibbs energy = -0.906 eV per deposited atom
Etching threshold p(HX) at p(MX4)=0.01, p(H2)=0.98 bar: 0.0894 bar
Shift of standard value, 1 bar to 1 Pa: -114.87 kJ/mol
Standard reaction Gibbs energy (1 Pa): -64.87 kJ/mol
HX-poor gas: reaction Gibbs energy from 1 Pa standard = -87.44 kJ/mol
HX-rich gas: reaction Gibbs energy from 1 Pa standard = +36.42 kJ/mol
Dilute feed, half converted: slope of G = -52.910 kJ/mol
Dilute feed, half converted: dG0 + RT ln Q = -52.910 kJ/mol
Equilibrium conversion, 1% MX4 in H2, 1 bar, dG0 = +50 kJ/mol: 96.50 %
Equilibrium conversion, MX4:H2 = 1:2, 1 bar, dG0 = +50 kJ/mol: 12.18 %
Equilibrium conversion, MX4:H2 = 1:2, 0.01 bar, dG0 = +50 kJ/mol: 32.22 %
Equilibrium conversion, 1% MX4 in H2, 1 bar, dG0 = +200 kJ/mol: 5.17 %
```
